**Q.** I think of purification as a way to get the ground state without diagonalizing. A closed-shell mean-field ground state has an idempotent density matrix. So I take any reasonable symmetric guess \(X\), apply McWeeny's step \(X\to 3X^2-2X^3\) until \(X^2=X\), and the result should be the ground state.

**A.** Let us fix conventions first. The basis is orthonormal, of dimension \(M\), all matrices are real, trial matrices and Hamiltonians are symmetric, and energies are in hartree. \(H\) is a fixed one-particle matrix with eigenvectors \(v_k\), levels \(\varepsilon_1\le\dots\le\varepsilon_M\) and a gap \(\Delta=\varepsilon_{N+1}-\varepsilon_N>0\). \(P_0\) projects on the lowest \(N\) levels, \(Q_0=1-P_0\), and the density of both spins is \(2P\). The norm is the Frobenius norm, \(\|A\|^2=\operatorname{Tr}A^{T}A\). Every projector of rank \(N\) is idempotent, and only one of them is \(P_0\). What would make the iteration choose that one?

**Q.** I understood the step as a steepest descent, and a descent finds a minimum.

**A.** It is a step along the negative gradient of the idempotency error
\[ \Omega(X)=\operatorname{Tr}(X^2-X)^2=\operatorname{Tr}(X^4-2X^3+X^2). \]
By cyclic invariance of the trace, \(d\operatorname{Tr}X^m=m\operatorname{Tr}(X^{m-1}dX)\), so \(\nabla\Omega=4X^3-6X^2+2X\) and
\[ X-\tfrac12\nabla\Omega=3X^2-2X^3\equiv f(X). \]
\(\Omega\) vanishes on every projector of every rank, and \(H\) does not appear in it. Now write the trial matrix as \(X=\sum_k\lambda_ku_ku_k^T\) with orthonormal \(u_k\). Orthonormality gives \(X^m=\sum_k\lambda_k^mu_ku_k^T\), so \(f(X)=\sum_kf(\lambda_k)u_ku_k^T\), and by repetition
\[ X_n=\sum_kf^{(n)}(\lambda_k)\,u_ku_k^T , \]
where \(f^{(n)}\) is \(f\) applied \(n\) times. The eigenvectors never move. The iteration can only decide which of the \(u_k\) end up filled.

**Q.** And how does it decide?

**A.** Each eigenvalue follows the scalar map. Two factorizations, both confirmed by expanding the right side, settle its behaviour:
\[ f(x)-x=-x(x-1)(2x-1),\qquad f(x)-\tfrac12=-\tfrac12(2x-1)(2x^2-2x-1). \]
The first gives the fixed points \(0,\tfrac12,1\). With \(f'(x)=6x(1-x)\), the slope is zero at 0 and 1 and \(\tfrac32\) at \(\tfrac12\), which therefore repels. Near 0 the error goes as \(x\to3x^2\), which is quadratic convergence.

For \(0<x<\tfrac12\), the factors \(x-1\) and \(2x-1\) are both negative, so \(f(x)<x\), while \(f(x)=x^2(3-2x)>0\). The sequence falls, is bounded below, and converges to a fixed point below \(\tfrac12\), which can only be 0. For negative \(x\), again \(f(x)=x^2(3-2x)>0\). The quadratic \(2x^2-2x-1\) has roots \((1\pm\sqrt3)/2\) and is negative between them. For \((1-\sqrt3)/2<x<0\) both brackets in the second identity are negative, so \(f(x)<\tfrac12\), and one step brings us into the interval already treated.

Putting \(x=\tfrac12+y\) and expanding gives \(y\to\tfrac32y-2y^3\), an odd map, so everything above \(\tfrac12\) mirrors what happens below. Suppose then that all \(\lambda_k\) lie in the window
\[ \frac{1-\sqrt3}{2}<\lambda_k<\frac{1+\sqrt3}{2},\qquad \lambda_k\ne\tfrac12 . \]
The limit is
\[ P_\infty=\sum_{\lambda_k>1/2}u_ku_k^T . \]
An eigenvalue exactly at \(\tfrac12\) stays there, and the limit is then not a projector.

**Q.** Does that projector have a meaning of its own?

**A.** It is the projector nearest to \(X\). Take any orthogonal projector \(P=P^T=P^2\) and define \(p_k=u_k^TPu_k\). Since \(P=P^TP\), we have \(p_k=|Pu_k|^2\ge0\), and the same argument for \(1-P\) gives \(1-p_k=|(1-P)u_k|^2\ge0\). Using \(\operatorname{Tr}P^2=\operatorname{Tr}P=\sum_kp_k\) and \(\operatorname{Tr}XP=\sum_k\lambda_kp_k\),
\[ \|X-P\|^2=\operatorname{Tr}X^2-2\operatorname{Tr}XP+\operatorname{Tr}P^2=\operatorname{Tr}X^2+\sum_k(1-2\lambda_k)\,p_k . \]
Each term of the sum is smallest at \(p_k=1\) if \(\lambda_k>\tfrac12\) and at \(p_k=0\) if \(\lambda_k<\tfrac12\). \(P_\infty\) attains all these values at once, so it is a minimizer. A filled \(u_k\) contributes \(\lambda_k^2+1-2\lambda_k=(1-\lambda_k)^2\) and an empty one \(\lambda_k^2\), so
\[ \min_P\|X-P\|^2=\sum_k\min\{\lambda_k^2,(1-\lambda_k)^2\}. \]
The minimizer is unique: \(p_k=0\) means \(Pu_k=0\), \(p_k=1\) means \(Pu_k=u_k\), and this fixes \(P\) on a full basis.

The minimum runs over all ranks, so the electron number is not protected. Take a \(5\times5\) matrix with random eigenvectors and spectrum \(1.3,\,0.71,\,0.58,\,0.33,\,-0.3\). Here \(\operatorname{Tr}X^2=2.7294\), and the coefficients \(1-2\lambda_k\) are \(-1.6,\,-0.42,\,-0.16,\,+0.34,\,+1.6\). Adding them in turn gives \(1.1294,\,0.7094,\,0.5494,\,0.8894,\,2.4894\) for ranks 1 to 5. The program whose output is printed after this exchange minimizes \(\|X-P\|^2\) directly over projectors of each rank and tests these values. It also tests that the McWeeny limit is the overall winner, of rank 3, although \(\operatorname{Tr}X=2.62\).

**Q.** So purification always gives the nearest projector?

**A.** Inside the window it does. Outside it this can fail, while the nearest-projector formula itself holds for any spectrum. On \(x<0\) the map is decreasing, with \(f(-\tfrac12)=\tfrac34+\tfrac14=1\) and \(f=\tfrac12\) at the window edge. Every \(\lambda\) in \([-\tfrac12,(1-\sqrt3)/2)\) therefore lands in \((\tfrac12,1]\) and goes to 1, the far fixed point. Replace \(-0.3\) by \(-0.45\) in the model. Then \(f=3(0.2025)+2(0.091125)=0.78975\), the limit has rank 4, and its squared distance is \(2.5619\) against \(0.6619\) for the nearest projector. The difference is \(1-2\lambda=1.9\), as the formula requires. Between \(-\tfrac12\) and the point where the iteration starts to diverge, either fate occurs: \(f(-0.55)=1.240\) lies in the window above \(\tfrac12\) and goes to 1, while \(-0.6\to1.512\to-0.055\) returns to 0, the near fixed point.

Further out, \(|y|\) is multiplied in each step by \(|\tfrac32-2y^2|\). For \(y^2>\tfrac54\) this factor is \(2y^2-\tfrac32>1\) and grows with \(|y|\), so the iteration diverges; at \(y=\pm\sqrt5/2\) it jumps between the two signs forever. Bisection on the fate of the scalar iteration finds the window edges at \(-0.366025\) and \(1.366025\) and the divergence edges at \(-0.618034\) and \(1.618034\), and the program tests these against the closed forms.

**Q.** The wrong rank is a defect of McWeeny's polynomial. Trace-correcting purification keeps \(N\).

**A.** Where it converges it repairs the rank, but it leaves the eigenvectors as they were. TC2 applies \(X\to X^2\) when \(\operatorname{Tr}X>N\) and \(X\to2X-X^2\) otherwise. Both are polynomials, both map \([0,1]\) onto itself, and both are increasing there. With the spectrum in \([0,1]\), ordered downward with \(\lambda_N>\lambda_{N+1}\), a larger eigenvalue never falls below a smaller one. If the iteration converges to a projector of trace \(N\), that projector fills the top \(N\) eigenvectors.

This is the nearest projector of rank \(N\). With \(\sum_kp_k=N\) fixed, the distance formula asks for the largest \(\sum_k\lambda_kp_k\). Let \(\theta_k=1\) for \(k\le N\) and 0 otherwise, and choose \(m\) with \(\lambda_{N+1}<m<\lambda_N\). Because \(\sum_k(p_k-\theta_k)=0\),
\[ \sum_k\lambda_k(p_k-\theta_k)=\sum_k(\lambda_k-m)(p_k-\theta_k). \]
For \(k\le N\) a positive factor meets \(p_k-1\le0\), and for \(k>N\) a negative factor meets \(p_k\ge0\). Every term is at most zero, and all vanish only for \(p_k=\theta_k\). For the spectrum \(0.92,\,0.71,\,0.58,\,0.33,\,0.08\) and \(N=2\), TC2 stops after 19 steps at squared distance \(0.08^2+0.29^2+0.58^2+0.33^2+0.08^2=0.5422\), and its limit is tested against the direct rank-2 search. McWeeny goes to rank 3 at \(0.3822\).

**Q.** Then the trial matrix must commute with \(H\), and that is the whole condition.

**A.** That condition is neither needed nor enough. Assume the spectrum of \(X\) is in the window. If \(P_\infty=P_0\), then \(P_0\) is a sum of terms \(u_ku_k^T\), so \([X,P_0]=0\), with eigenvalues above \(\tfrac12\) on the occupied space and below \(\tfrac12\) on the virtual space. Conversely, if \([X,P_0]=0\), the \(u_k\) can be chosen inside one space or the other, and the two inequalities make the filled set span the occupied space. The criterion concerns \(P_0\) alone; \(X\) may mix occupied orbitals among themselves freely, and virtual ones likewise.

A real molecule shows both failures. I take NaCl at a round bond length of 2.4 Å, restricted Hartree-Fock in the 6-31G basis, with \(M=26\), \(N=14\), and the converged Fock matrix \(F\) as \(H\). Its HOMO is at \(-0.34661\), its LUMO at \(-0.01974\), and \(\Delta=0.32687\) hartree. A trial with random occupied and virtual blocks, with spectra drawn from \((0.6,1.2)\) and \((-0.2,0.4)\), has \(\|[X,F]\|=28.2\) hartree and still purifies to \(P_0\) within rounding error. A trial diagonal in the eigenvectors of \(F\), with weight 0.8 on occupied and 0.2 on virtual levels except that HOMO and LUMO are exchanged, commutes with \(F\). Its limit has both electrons of the HOMO moved to the LUMO, and \(2\operatorname{Tr}FP\) is higher by \(2\Delta=0.654\) hartree.

**Q.** Those trials are contrived. A good guess is close to \(P_0\), and purification must then improve it.

**A.** It removes some kinds of error and not others, and we can say which. Let \(X=P_0+t\delta\) with small \(t\). The eigenvalues stay in two groups near 1 and 0, so \(P_\infty\) has rank \(N\) and, being the projector on a group separated by a gap, depends smoothly on \(t\): \(P_\infty=P_0+tP_1+O(t^2)\). Idempotency at first order reads \(P_0P_1+P_1P_0=P_1\). Multiplying by \(P_0\) on both sides gives \(2P_0P_1P_0=P_0P_1P_0\), so that block is zero; multiplying by \(Q_0\) on both sides gives \(0=Q_0P_1Q_0\). The condition \([X,P_\infty]=0\) at first order reads \([P_0,P_1]+[\delta,P_0]=0\). Multiplying by \(P_0\) on the left and \(Q_0\) on the right, with \(P_0Q_0=0\), leaves \(P_0P_1Q_0-P_0\delta Q_0=0\). With the transposed block,
\[ P_\infty=P_0+t\,\delta_{ov}+O(t^2),\qquad \delta_{ov}=P_0\delta Q_0+Q_0\delta P_0 . \]
At first order the occupied-occupied and virtual-virtual errors are erased, and the occupied-virtual error survives in full. That block is the one that tilts the occupied space.

**Q.** What does it cost in energy?

**A.** Take any projector \(P\) of rank \(N\), now with \(p_k=v_k^TPv_k\) in the eigenbasis of \(H\), \(i\) occupied and \(a\) virtual. The excess of the band energy \(2\operatorname{Tr}HP\) over its ground-state value is
\[ 2\operatorname{Tr}H(P-P_0)=2\Big[\sum_a\varepsilon_ap_a-\sum_i\varepsilon_i(1-p_i)\Big]. \]
Since \(\sum_kp_k=N\), the leaked weight is \(w=\sum_ap_a=\sum_i(1-p_i)\). Also \(\|P-P_0\|^2=2N-2\operatorname{Tr}PP_0=2N-2\sum_ip_i=2w\). The bracket is \(w\) times the difference between a weighted mean virtual level and a weighted mean occupied level, and that difference lies between \(\Delta\) and \(\varepsilon_M-\varepsilon_1\). Hence
\[ \Delta\,\|P-P_0\|^2\le2\operatorname{Tr}H(P-P_0)\le(\varepsilon_M-\varepsilon_1)\,\|P-P_0\|^2 . \]
Any rank-\(N\) limit other than \(P_0\) lies strictly higher.

For the small error, \(P_0v_a=0\) gives \(P_\infty v_a=t\sum_i\delta_{ia}v_i+O(t^2)\), so \(p_a=|P_\infty v_a|^2=t^2\sum_i\delta_{ia}^2+O(t^3)\). Likewise \((1-P_\infty)v_i=-t\sum_a\delta_{ia}v_a+O(t^2)\), so \(1-p_i=t^2\sum_a\delta_{ia}^2+O(t^3)\). The excess is
\[ 2t^2\sum_{i,a}(\varepsilon_a-\varepsilon_i)\,\delta_{ia}^2+O(t^3). \]
For a random \(\delta\) of unit norm in the NaCl basis, \(\|\delta_{ov}\|=0.6702\) and the predicted coefficient is \(4.1219\) hartree. Purification gives \(\|P_\infty-P_0\|/t=0.6702\), and excess over \(t^2\) equal to \(4.1217\) at \(t=10^{-3}\) and \(4.1218\) hartree at \(t=5\times10^{-4}\). The residual \(\|P_\infty-P_0-t\delta_{ov}\|\) drops from \(1.899\times10^{-7}\) to \(4.747\times10^{-8}\), a factor 4.00, as a \(t^2\) term must. The coefficient and the factor are both tested.

**Q.** Atomic orbitals overlap. Does any of this survive there?

**A.** All of it, with the right norm. With overlap matrix \(S\), idempotency is \(PSP=P\) and the step is \(X\to3XSX-2XSXSX\). Define the Löwdin form \(\tilde X=S^{1/2}XS^{1/2}\). Then \(S^{1/2}XSXS^{1/2}=\tilde X^2\), the cubic term becomes \(\tilde X^3\), and the step is \(f(\tilde X)\). The distance minimized is \(\|\tilde X-\tilde P\|^2=\operatorname{Tr}[(X-P)S(X-P)S]\).

The plain distance of the orbital-basis matrices is \(d^2=\operatorname{Tr}[S^{-1}(\tilde P-\tilde X)S^{-1}(\tilde P-\tilde X)]\). Rotate \(\tilde P\to e^K\tilde Pe^{-K}\) with \(K\) small and antisymmetric, so that \(\tilde P\) changes by \([K,\tilde P]\). With \(W=S^{-1}(\tilde P-\tilde X)S^{-1}\), the change of \(d^2\) is \(2\operatorname{Tr}(W[K,\tilde P])=2\operatorname{Tr}(K[\tilde P,W])\) by cyclic reordering. \(G=[\tilde P,W]\) is antisymmetric, so \(\operatorname{Tr}G^2=-\|G\|^2\), and \(K=\eta G\) with small \(\eta>0\) lowers \(d^2\) unless \(G=0\). For the guess we turn to now, such a rotation lowers the plain distance from 0.482 to 0.462 and raises the \(S\)-weighted one from 0.5183 to 0.5201.

**Q.** Show me a guess that I would really use.

**A.** Superpose the spherically averaged neutral-atom densities of Na and Cl, halve the sum, and go to the Löwdin basis, where I drop the tildes. In the atomic basis the guess is \(CnC^T\), where the columns of \(C\) are 15 normalized atomic orbitals. The diagonal matrix \(n\) holds 1 for the eleven filled orbitals, \(\tfrac56\) for the three Cl 3p orbitals and \(\tfrac12\) for Na 3s. The trace is \(11+2.5+0.5=14\).

Taken alone, the Na 3s weight would sit on the unstable fixed point, but overlap moves it. With \(B=S^{1/2}Cn^{1/2}\), \(X=BB^T\) has the same nonzero eigenvalues as \(B^TB=n^{1/2}C^TSC\,n^{1/2}\), whose diagonal is \(n\). The smallest eigenvalue of a symmetric matrix is at most its smallest diagonal element, so \(\lambda_{15}\le\tfrac12\). The computed values are \(1.0949\), \(1.0104\), nine more within \(0.003\) of 1, then \(0.8322\) twice, \(0.8183\), \(0.4126\), and zeros. All lie in the window and fourteen exceed \(\tfrac12\), so the rank comes out right.

The first step sends \(0.41255\) to \(3(0.17020)-2(0.07021)=0.3702\). After nine steps \(\|X^2-X\|\) is about \(10^{-14}\). The program tests at every step that \(X_n\) commutes with \(X\) and equals \(\sum_kf^{(n)}(\lambda_k)u_ku_k^T\). The distance formula gives
\[ 0.0949^2+0.0104^2+2(0.1678)^2+0.1817^2+0.41255^2=0.2686 , \]
with the nine eigenvalues near 1 adding about \(10^{-5}\). The root is 0.5183, in agreement with the computed \(\|X-P_\infty\|\). The ground state lies further from the trial, at \(\|X-P_0\|=0.5990\).

**Q.** And the energy?

**A.** The Hartree-Fock energy of \(P_\infty\) is \(-621.279612\) hartree, and the self-consistent value is \(-621.391377\) hartree. The purified guess is higher by \(0.1118\) hartree, or \(3.04\) eV, and further steps change nothing, because a projector is a fixed point of \(f\). It is not even stationary. Under the rotation above, the energy changes at first order by \(2\operatorname{Tr}(F[P]\,[K,P])=2\operatorname{Tr}(K\,[P,F[P]])\), where \(F[P]\) is the Fock matrix built from \(P\). Stationarity for all antisymmetric \(K\) requires the antisymmetric commutator to vanish, and here its norm is \(0.895\) hartree.

The bounds hold too. \(\|P_\infty-P_0\|^2=0.124875\), twice the leaked weight \(0.062437\). The lower bound is \(0.32687\times0.124875=0.0408\), the upper is \(105.5685\times0.124875=13.18\), and the band excess with the converged \(F\) is \(0.1286\) hartree. Dividing, \(0.12864/0.124875=1.03\) hartree is the mean level difference across which the weight has leaked, about three gaps.

The band excess and the Hartree-Fock excess differ because the latter functional is quadratic in the density \(D=2P\). With \(E=\operatorname{Tr}hD+\tfrac12\operatorname{Tr}D\,\mathcal G[D]\) plus nuclear repulsion, where \(h\) is the core Hamiltonian, \(\mathcal G\) the linear and symmetric two-electron map and \(F=h+\mathcal G[D_0]\), expanding in \(d=D-D_0\) gives exactly \(E-E_0=\operatorname{Tr}Fd+\tfrac12\operatorname{Tr}d\,\mathcal G[d]\). The last term is therefore \(0.1118-0.1286=-0.017\) hartree.

**Q.** Yet the raw guess had \(-621.166\) hartree. The energy fell by 0.113, so purification did head toward the ground state.

**A.** In this case it helped, and the dipole shows it more strongly. The trial has none, \(P_\infty\) has \(3.83\) and the Hartree-Fock state \(3.98\;e\,a_0\), an error of about 4% relative to the Hartree-Fock value. Rounding \(0.41\) down and the three values near \(0.83\) up empties the eigenvector descended from Na 3s and fills those descended from Cl 3p, which produces an ionic configuration. It is built from the eigenvectors of \(X\), which are fixed combinations of neutral-atom orbitals, and no polynomial in \(X\) can change these combinations.

The path is not a monotone descent in energy. The values after 0, 1, 2, 4 and 9 steps are \(-621.166\), \(-621.019\), \(-621.234\), \(-621.282\) and \(-621.280\) hartree, rising at the first step and again at the end. The trace passes through \(14.254\) at the second step, so these intermediate matrices do not hold 28 electrons, and the variational principle does not guarantee that their energies are upper bounds to the ground-state energy of the molecule.

**Q.** Then why do purification methods work at all?

**A.** Because \(H\) is put into the starting matrix. Gershgorin's theorem places every level within \(\sum_{l\ne k}|H_{kl}|\) of some diagonal element \(H_{kk}\), which gives bounds \(h_{\min}\) and \(h_{\max}\) without diagonalization. With \(\mu\) in the gap, set
\[ X=\tfrac12+\frac{\mu-H}{2\max(h_{\max}-\mu,\ \mu-h_{\min})}. \]
Its eigenvectors are the \(v_k\), its spectrum is in \([0,1]\), and it exceeds \(\tfrac12\) exactly for \(\varepsilon_k<\mu\), so the criterion gives \(P_0\). Alternatively, \(X=(h_{\max}-H)/(h_{\max}-h_{\min})\) has the lowest \(N\) levels as its top \(N\) eigenvalues, and TC2 selects them with no \(\mu\) at all. The fixed eigenvectors are now the right ones. At zero gap both constructions fail to single out a projector, since no \(\mu\) separates the levels and \(\lambda_N=\lambda_{N+1}\).

For NaCl the bounds are \(-119.7412\) and \(5.0191\) hartree, and the program takes the midgap value \(\mu=-0.18318\) hartree from the known levels. The denominator is \(2(119.558)=239.12\), so HOMO and LUMO start at \(|y|=0.16344/239.12=6.8\times10^{-4}\). For \(|y|\le\tfrac12\) the map obeys \(|y_{n+1}|\le\tfrac32|y_n|\), so approaching \(|y|=\tfrac12\) takes at least about \(\ln(0.5/6.8\times10^{-4})/\ln1.5\approx16\) steps. The run took 21, and TC2 took 32. Both limits are tested against \(P_0\) and return \(-621.391377\) hartree.

**Q.** Both runs started from the converged Fock matrix.

**A.** Yes. Purification from a function of \(F\) replaces one diagonalization of one fixed \(F\). Started from an unconverged Fock matrix, it returns the projector on the lowest levels of that matrix, and \(F\) must then be rebuilt and the purification repeated. If this loop converges, its limit satisfies \([F[P],P]=0\).

## Numerical output

The Python program itself is not reproduced here. It printed:

```
window edges by bisection: -0.366025 1.366025
divergence edges by bisection: -0.618034 1.618034
model A spectrum: [ 1.3   0.71  0.58  0.33 -0.3 ] trace 2.62
model A min dist^2, rank 0..5: 2.7294 1.1294 0.7094 0.5494 0.8894 2.4894
model A McWeeny: rank 3.0000, dist^2 0.5494
model B spectrum: [ 1.3   0.71  0.58  0.33 -0.45] f(last) = 0.78975
model B McWeeny: rank 4.0000, dist^2 2.5619, nearest 0.6619
model C spectrum: [0.92 0.71 0.58 0.33 0.08] target rank 2
model C TC2: rank 2.0000, dist^2 0.5422, steps 19
model C McWeeny: rank 3.0000, dist^2 0.3822
NaCl RHF/6-31G: R = 2.4 angstrom, M = 26, N = 14
E_RHF = -621.391377 Eh, dipole = 3.9816 e*bohr
HOMO -0.34661 Eh, LUMO -0.01974 Eh, gap 0.32687 Eh
eps_min -104.6848 Eh, eps_max 0.8837 Eh, width 105.5685 Eh
trial eigenvalues 1-8:  1.0949 1.0104 1.0012 1.0012 1.0003 1.0000 1.0000 1.0000
trial eigenvalues 9-16: 1.0000 0.9996 0.9972 0.8322 0.8322 0.8183 0.4126 0.0000
n= 0 Tr=14.00000 lam15=0.41255 |X2-X|=3.62e-01 E=-621.166431 Eh
n= 1 Tr=14.10396 lam15=0.37017 |X2-X|=2.67e-01 E=-621.019010 Eh
n= 2 Tr=14.25370 lam15=0.30963 |X2-X|=2.16e-01 E=-621.234181 Eh
n= 4 Tr=14.13250 lam15=0.13251 |X2-X|=1.15e-01 E=-621.282064 Eh
n= 6 Tr=14.00670 lam15=0.00670 |X2-X|=6.65e-03 E=-621.279903 Eh
n= 8 Tr=14.00000 lam15=0.00000 |X2-X|=5.38e-08 E=-621.279612 Eh
n= 9 Tr=14.00000 lam15=0.00000 |X2-X|=8.74e-15 E=-621.279612 Eh
E[Pinf] - E_RHF = 0.111765 Eh = 3.0413 eV
dipole: trial 0.0000, Pinf 3.8311 e*bohr
|X-Pinf| = 0.51833, |X-P0| = 0.59896
|Pinf-P0|^2 = 0.124875, weight in virtual space = 0.062437
band excess 0.12864 Eh, bounds 0.04082 and 13.1829 Eh
|[F[Pinf],Pinf]| = 0.89523 Eh
plain AO distance: Pinf 0.48194, rotated 0.46222
S-metric distance: Pinf 0.51833, rotated 0.52005
block trial: |[X,F]| = 28.167 Eh, |Pinf-P0| = 3.0e-15
swapped trial (0.8/0.2): band excess 0.65375 Eh, 2*gap 0.65375 Eh
t=1e-03: |Pinf-P0|/t=0.67024 resid=1.899e-07 excess/t^2=4.1217 Eh
t=5e-04: |Pinf-P0|/t=0.67023 resid=4.747e-08 excess/t^2=4.1218 Eh
|delta| = 1.000, |delta_ov| = 0.67022, predicted excess/t^2 = 4.1219 Eh
Gershgorin bounds -119.7412 5.0191 Eh, mu = -0.18318 Eh
F start McWeeny: 21 steps, E = -621.391377 Eh
F start TC2: 32 steps, E = -621.391377 Eh
tests ok
```
